# Constant Resistance from a Supply Branch and a Decoupling Branch: verification in Python

```python
"""
Result under test: a series R-L branch in parallel with a series R-C branch
has impedance Z = R at every frequency if R**2 = L/C, and for positive
resistances R1, R2 the impedance is constant only if R1 = R2 = sqrt(L/C).
L: supply inductance (H), C: decoupling capacitance (F), R: resistance (ohm),
tau = L/R = R*C (s), f0 = 1/(2 pi sqrt(L C)) (Hz), droop: fall of load voltage.
The impedance is computed from nodal equations, the step response from the
differential equations, and both are compared with the derived formulas.
"""
import numpy as np
import sympy as sp
from scipy.constants import mu_0
from scipy.integrate import solve_ivp

L, C = 10e-12, 100e-9
supply_voltage, load_step = 1.0, 5.0
R = np.sqrt(L / C)
tau = L / R
w0 = 1 / np.sqrt(L * C)
f0 = w0 / (2 * np.pi)


def nodal(f, r1, r2):
    """Drive 1 A into the load node; return voltage and both branch currents."""
    w = 2 * np.pi * f
    g1, g2 = 1 / r1, 1 / r2
    y_l, y_c = 1 / (1j * w * L), 1j * w * C
    matrix = np.array([[g1 + g2, -g1, -g2],
                       [-g1, g1 + y_l, 0],
                       [-g2, 0, g2 + y_c]], dtype=complex)
    v, a, b = np.linalg.solve(matrix, np.array([1, 0, 0], dtype=complex))
    return v, a * y_l, b * y_c


# Constant impedance, current shares and total loss in the matched network
for f in np.logspace(5, 11, 61):
    z, i_l, i_c = nodal(f, R, R)
    jwt = 2j * np.pi * f * tau
    assert abs(z / R - 1) < 1e-8
    assert abs(i_l - 1 / (1 + jwt)) < 1e-8
    assert abs(i_c - jwt / (1 + jwt)) < 1e-8
    assert abs(abs(i_l)**2 + abs(i_c)**2 - 1) < 1e-8

# Deviation formula for equal but unmatched resistances
for r in (R / 4, 0.8 * R, 2 * R):
    for f in f0 * np.logspace(-2, 2, 21):
        s = 2j * np.pi * f
        formula = r + (L / C - r**2) / (2 * r + s * L + 1 / (s * C))
        assert abs(nodal(f, r, r)[0] - formula) < 1e-8 * R

# Low- and high-frequency limits for unequal resistances
assert abs(nodal(f0 * 1e-5, 0.7 * R, 1.6 * R)[0] / (0.7 * R) - 1) < 1e-3
assert abs(nodal(f0 * 1e5, 0.7 * R, 1.6 * R)[0] / (1.6 * R) - 1) < 1e-3

# Converse: demand Z = K for all s and solve for R1, R2, K
s_, l_, c_ = sp.symbols("s L C", positive=True)
r1_, r2_, k_ = sp.symbols("R1 R2 K")
z1_, z2_ = r1_ + s_ * l_, r2_ + 1 / (s_ * c_)
numerator = sp.numer(sp.together(z1_ * z2_ / (z1_ + z2_) - k_))
conditions = sp.Poly(sp.expand(numerator), s_).coeffs()
solutions = sp.solve(conditions, [r1_, r2_, k_], dict=True)
values = []
for sol in solutions:
    trial = [complex(sol[q].subs({l_: 2, c_: 3})) for q in (r1_, r2_, k_)]
    if all(abs(q.imag) < 1e-12 and q.real > 0 for q in trial):
        values.append([q.real for q in trial])
assert len(values) == 1
assert np.allclose(values[0], np.sqrt(2 / 3), rtol=1e-12)

# Extremum of |Z| at f0 for equal but unmatched resistances
scan = f0 * np.logspace(-2, 2, 2001)
r_low, r_high = R / 4, 2 * R
mag_low = np.array([abs(nodal(f, r_low, r_low)[0]) for f in scan])
mag_high = np.array([abs(nodal(f, r_high, r_high)[0]) for f in scan])
assert np.argmax(mag_low) == 1000 and np.argmin(mag_high) == 1000
assert abs(mag_low.max() / ((r_low**2 + L / C) / (2 * r_low)) - 1) < 1e-6
assert abs(mag_high.min() / ((r_high**2 + L / C) / (2 * r_high)) - 1) < 1e-6

# Sensitivity to small errors of either branch, by finite differences
dr = 1e-5 * R
for f in (0.3 * f0, f0, 3 * f0):
    jwt = 2j * np.pi * f * tau
    base = nodal(f, R, R)[0]
    d1 = (nodal(f, R + dr, R)[0] - base) / dr
    d2 = (nodal(f, R, R + dr)[0] - base) / dr
    assert abs(d1 - 1 / (1 + jwt)**2) < 1e-4
    assert abs(d2 - (jwt / (1 + jwt))**2) < 1e-4


def step_response(r, times):
    """Return droop and inductor current after a load-current step from rest."""
    def rates(t, y):
        i_l, cap_droop = y
        i_c = load_step - i_l
        return [(r * i_c + cap_droop - r * i_l) / L, i_c / C]
    sol = solve_ivp(rates, (0, times[-1]), [0.0, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return r * (load_step - sol.y[0]) + sol.y[1], sol.y[0]


times = np.linspace(0, 10 * tau, 2001)
droop, i_l_time = step_response(R, times)
assert np.max(abs(droop - load_step * R)) < 1e-7 * load_step * R
assert np.max(abs(i_l_time - load_step * (1 - np.exp(-times / tau)))) < 1e-6
droop_low, _ = step_response(r_low, times)

# Rough inputs for the neglected effects. The leakage density is deliberately
# high: a silicon dioxide film with this capacitance density leaks far less
rho_cu, temp_coeff = 1.7e-8, 0.0039       # ohm m, 1/K
t_cold, t_hot = 300.0, 375.0              # K
thickness = 3e-6                          # m
cap_loss, cap_inductance = 0.20, 0.1e-12  # fraction, H
cap_density, leak_density = 1e-6, 1.0     # F/cm2, A/cm2 at the supply voltage
cap_area = C / cap_density                # cm2
leak_conductance = leak_density * cap_area / supply_voltage


def slab_factor(f, rho):
    """Impedance of a one-sided conducting slab over its DC resistance."""
    x = thickness * np.sqrt(2j * np.pi * f * mu_0 / rho)
    return x / np.tanh(x)


# Slab formula against a finite-difference solution of the field equation
n = 400
x2 = 2j * np.pi * 3e9 * mu_0 * thickness**2 / rho_cu
field_matrix = (np.diag(np.full(n - 1, -2 - x2 / n**2))
                + np.diag(np.ones(n - 2), 1) + np.diag(np.ones(n - 2), -1))
rhs = np.zeros(n - 1, dtype=complex)
rhs[-1] = -1
field = np.linalg.solve(field_matrix, rhs)
slope = (3 - 4 * field[-1] + field[-2]) * n / 2
assert abs(slope / slab_factor(3e9, rho_cu) - 1) < 1e-3

band = np.logspace(6, np.log10(3e9), 1500)


def real_impedance(f, heat=False, loss=False, esl=False, skin=False,
                   leak=False):
    s = 2j * np.pi * f
    factor = 1 + temp_coeff * (t_hot - t_cold) if heat else 1.0
    z1 = R * factor + s * L
    if skin:
        internal_l = mu_0 * thickness**2 * R / (3 * rho_cu)
        z1 = (R * factor * slab_factor(f, rho_cu * factor)
              + s * (L - internal_l))
    cap = C * (1 - cap_loss) if loss else C
    z2 = R + 1 / (s * cap + (leak_conductance if leak else 0))
    z2 = z2 + (s * cap_inductance if esl else 0)
    return z1 * z2 / (z1 + z2)


effects = [("copper heated to 375 K", dict(heat=True)),
           ("capacitance 20% low", dict(loss=True)),
           ("capacitor inductance", dict(esl=True)),
           ("skin effect", dict(skin=True)),
           ("tunnelling leakage", dict(leak=True)),
           ("all five together", dict(heat=True, loss=True, esl=True,
                                      skin=True, leak=True))]

# Load on one half of the die; each half has 2R, 2L and C/2. The square of
# copper joining them is taken as its DC resistance, without inductance or
# skin effect, which would raise |Z| further at high frequency
sheet = rho_cu / thickness
half = 2 * real_impedance(band)
one_sided = half * (half + sheet) / (2 * half + sheet)
one_sided_formula = 2 * R * (2 * R + sheet) / (4 * R + sheet)
assert np.max(abs(one_sided / one_sided_formula - 1)) < 1e-9

# A load that is a resistor instead of a current source
load_resistance = supply_voltage / load_step
resistive_droop = supply_voltage * R / (R + load_resistance)

print(f"Supply inductance L = {L*1e12:.1f} pH")
print(f"Decoupling capacitance C = {C*1e9:.1f} nF")
print(f"Supply voltage = {supply_voltage:.2f} V")
print(f"Load step = {load_step:.1f} A")
print(f"Matching resistance R = {R*1e3:.3f} mohm")
print(f"Time constant tau = {tau*1e9:.3f} ns")
print(f"Crossover frequency f0 = {f0/1e6:.1f} MHz")
print(f"Droop after step = {droop[-1]*1e3:.2f} mV")
print(f"Droop / supply voltage = {100*droop[-1]/supply_voltage:.2f} %")
print(f"Steady loss in supply path = {load_step**2*R:.3f} W")
i_tau = np.interp(tau, times, i_l_time)
print(f"Supply-path current at t = tau: {i_tau:.3f} A")
print(f"Capacitor current at t = tau: {load_step-i_tau:.3f} A")
print("Matched: f (MHz), |Z1|, |Z2|, |Z| (mohm), |I_L/I|, |I_C/I|")
for f in (f0 / 10, f0, 10 * f0):
    z, il, ic = nodal(f, R, R)
    print(f"  {f/1e6:.1f}, {abs(z/il)*1e3:.2f}, {abs(z/ic)*1e3:.2f}, "
          f"{abs(z)*1e3:.3f}, {abs(il):.4f}, {abs(ic):.4f}")
print(f"Low-resistance comparison: R = {r_low*1e3:.2f} mohm")
print(f"  peak |Z| at f0 = {mag_low.max()*1e3:.2f} mohm")
print(f"  largest step droop = {droop_low.max()*1e3:.2f} mV")
print(f"  time of largest droop = {times[droop_low.argmax()]*1e9:.2f} ns")
print(f"High-resistance comparison: R = {r_high*1e3:.2f} mohm")
print(f"  lowest |Z| at f0 = {mag_high.min()*1e3:.2f} mohm")
print("Rough inputs for neglected effects:")
print(f"  copper resistivity = {rho_cu*1e8:.2f} uohm cm")
print(f"  temperature coefficient = {temp_coeff:.4f} 1/K")
print(f"  temperatures = {t_cold:.0f} K and {t_hot:.0f} K")
print(f"  copper thickness = {thickness*1e6:.1f} um")
skin_depth = np.sqrt(2 * rho_cu / (w0 * mu_0))
print(f"  skin depth at f0 = {skin_depth*1e6:.2f} um")
print(f"  capacitor series inductance = {cap_inductance*1e12:.2f} pH")
print(f"  capacitance density = {cap_density*1e6:.1f} uF/cm2")
print(f"  capacitor area = {cap_area:.2f} cm2")
print(f"  leakage density = {leak_density:.1f} A/cm2")
print(f"  leakage current = {leak_density*cap_area:.2f} A")
print(f"Band: {band[0]/1e6:.0f} MHz to {band[-1]/1e9:.1f} GHz")
print("Effect: largest |Z-R| (mohm), at f (MHz), range of |Z| (mohm)")
for name, options in effects:
    z = real_impedance(band, **options)
    error = abs(z - R)
    k = error.argmax()
    print(f"  {name}: {error[k]*1e3:.3f}, {band[k]/1e6:.1f}, "
          f"{abs(z).min()*1e3:.3f} to {abs(z).max()*1e3:.3f}")
print(f"Copper sheet resistance = {sheet*1e3:.2f} mohm per square")
print(f"Load on one half, DC sheet: |Z| = {abs(one_sided).max()*1e3:.2f} mohm")
print(f"Resistive load = {load_resistance*1e3:.0f} mohm")
print(f"Droop with resistive load = {resistive_droop*1e3:.2f} mV")
print("finished without a failed check")
```

Running it gives:

```
Supply inductance L = 10.0 pH
Decoupling capacitance C = 100.0 nF
Supply voltage = 1.00 V
Load step = 5.0 A
Matching resistance R = 10.000 mohm
Time constant tau = 1.000 ns
Crossover frequency f0 = 159.2 MHz
Droop after step = 50.00 mV
Droop / supply voltage = 5.00 %
Steady loss in supply path = 0.250 W
Supply-path current at t = tau: 3.161 A
Capacitor current at t = tau: 1.839 A
Matched: f (MHz), |Z1|, |Z2|, |Z| (mohm), |I_L/I|, |I_C/I|
  15.9, 10.05, 100.50, 10.000, 0.9950, 0.0995
  159.2, 14.14, 14.14, 10.000, 0.7071, 0.7071
  1591.5, 100.50, 10.05, 10.000, 0.0995, 0.9950
Low-resistance comparison: R = 2.50 mohm
  peak |Z| at f0 = 21.25 mohm
  largest step droop = 45.85 mV
  time of largest droop = 1.36 ns
High-resistance comparison: R = 20.00 mohm
  lowest |Z| at f0 = 12.50 mohm
Rough inputs for neglected effects:
  copper resistivity = 1.70 uohm cm
  temperature coefficient = 0.0039 1/K
  temperatures = 300 K and 375 K
  copper thickness = 3.0 um
  skin depth at f0 = 5.20 um
  capacitor series inductance = 0.10 pH
  capacitance density = 1.0 uF/cm2
  capacitor area = 0.10 cm2
  leakage density = 1.0 A/cm2
  leakage current = 0.10 A
Band: 1 MHz to 3.0 GHz
Effect: largest |Z-R| (mohm), at f (MHz), range of |Z| (mohm)
  copper heated to 375 K: 2.925, 1.0, 9.716 to 12.925
  capacitance 20% low: 1.250, 177.8, 10.000 to 11.250
  capacitor inductance: 1.861, 3000.0, 9.828 to 10.000
  skin effect: 0.089, 802.0, 9.911 to 10.012
  tunnelling leakage: 0.010, 1.0, 9.990 to 10.001
  all five together: 2.908, 1.0, 9.785 to 12.908
Copper sheet resistance = 5.67 mohm per square
Load on one half, DC sheet: |Z| = 11.24 mohm
Resistive load = 200 mohm
Droop with resistive load = 47.62 mV
finished without a failed check
```
